\textbf{Student.} Meta contacts on a benzene ring are said to block electrons at mid-gap, while ortho and para contacts do not. Which premises force that?

\textbf{Lecturer.} A H\"uckel model with one real orbital per carbon atom, orthonormal orbitals, equal site energies and one electron per atom. I put the zero of energy at the site energy. Bonded neighbours are coupled by $t=-|t|$, so with the adjacency matrix $A$ of the carbon skeleton
\begin{equation}
H=-|t|A,\qquad G(E)=(E-H)^{-1}=\sum_k\frac{C_kC_k^{\mathsf T}}{E-\varepsilon_k}.
\label{eq:G}
\end{equation}
The $C_k$ are real orthonormal eigenvectors, and $G$ belongs to the isolated molecule.

\textbf{Student.} Where do the sublattices come in?

\textbf{Lecturer.} In an alternant molecule the atoms can be given signs $\sigma_r=\pm1$ so that every bond joins opposite signs. Let $S=\mathrm{diag}(\sigma_r)$. Each nonzero element of $H$ is then multiplied by $\sigma_r\sigma_s=-1$ in $SHS$, hence
\begin{equation}
SHS=-H,\qquad HC_k=\varepsilon_kC_k\ \Rightarrow\ H(SC_k)=-\varepsilon_k(SC_k).
\label{eq:pair}
\end{equation}
This is the pairing theorem. Since $S$ is orthogonal and $S^2=1$, it carries an orthonormal basis of the positive levels onto one of the negative levels.

\textbf{Student.} What if there is a level at zero?

\textbf{Lecturer.} Then the shell is open. With $m$ levels at zero, the electrons left after filling the negative levels number $m$, while the zero levels hold $2m$. A closed shell therefore means $m=0$, and $G(0)$ exists. I now group each positive level with its partner in \eqref{eq:G}:
\begin{align}
G_{rs}(0)&=\sum_{\varepsilon_k>0}\left[\frac{C_{rk}C_{sk}}{-\varepsilon_k}+\frac{\sigma_r\sigma_sC_{rk}C_{sk}}{\varepsilon_k}\right]\nonumber\\
&=-(1-\sigma_r\sigma_s)\sum_{\varepsilon_k>0}\frac{C_{rk}C_{sk}}{\varepsilon_k}.
\label{eq:rule}
\end{align}
If $r$ and $s$ lie on the same sublattice, $\sigma_r\sigma_s=1$ and $G_{rs}(0)=0$. That is the sublattice selection rule.

\textbf{Student.} And the frontier orbital rule is the same thing with fewer terms?

\textbf{Lecturer.} It looks at two terms. Let $P_H$ and $P_L$ be the products $C_{rk}C_{sk}$ for HOMO and LUMO, summed over the level if it is degenerate. For $\varepsilon_H<E<\varepsilon_L$ their joint contribution is
\begin{equation}
F_{rs}(E)=\frac{P_H}{E-\varepsilon_H}-\frac{P_L}{\varepsilon_L-E}.
\label{eq:F}
\end{equation}
Both denominators are positive. Nonzero products of equal sign therefore oppose each other, and products of opposite sign add. Cancellation is complete when the two fractions are equal. In the alternant case \eqref{eq:pair} gives $\varepsilon_H=-\varepsilon_L$ and $P_H=\sigma_r\sigma_sP_L$, so at $E=0$ the frontier terms cancel completely on the same sublattice.

\textbf{Student.} So opposite sublattices guarantee a nonzero $G_{rs}(0)$?

\textbf{Lecturer.} No. Take a chain of four atoms and contact atoms 2 and 3. Column 3 of $A^{-1}$ solves $Ax=e_3$, that is
\begin{equation}
x_2=0,\quad x_1+x_3=0,\quad x_2+x_4=1,\quad x_3=0.
\end{equation}
Thus $G_{23}(0)=x_2/|t|=0$.

\textbf{Student.} Perhaps the frontier products vanish there too.

\textbf{Lecturer.} They cannot. Suppose $C_2=0$ in an eigenvector with $\varepsilon\neq0$. The equation for atom 1 gives $C_1=0$, that for atom 2 gives $C_3=0$, and that for atom 3 gives $C_4=0$, which is no eigenvector. By reflection $C_3\neq0$ as well. The frontier terms are nonzero and add, but the other two orbitals cancel them. The sign rule for two terms is not a theorem about the whole sum.

\textbf{Student.} Then show me benzene without trusting frontier orbitals.

\textbf{Lecturer.} I invert the adjacency matrix $A_0$ of a ring with $N=4n+2$ atoms, numbered $0,\dots,N-1$. The claim is
\begin{equation}
R_{jl}\equiv(A_0^{-1})_{jl}=\tfrac12\sin\frac{\pi|j-l|}{2}.
\label{eq:R}
\end{equation}
Replacing $d=|j-l|$ by $N-d$ leaves the sine unchanged, so $R$ depends on the ring distance and column $0$ is enough. With $x_d=\frac12\sin(\pi d/2)$, the neighbour sums are
\begin{align}
x_{d-1}+x_{d+1}&=\sin\frac{\pi d}{2}\cos\frac{\pi}{2}=0\quad(1\le d\le N-2),\nonumber\\
x_{N-2}+x_0&=\tfrac12\sin(2\pi n)+0=0,\\
x_1+x_{N-1}&=\tfrac12+\tfrac12\sin\left(2\pi n+\frac{\pi}{2}\right)=1.\nonumber
\end{align}
So $A_0x=e_0$. Since $G(0)=A^{-1}/|t|$, benzene, with $N=6$, has
\begin{equation}
|G_{\mathrm{ortho}}|=\frac{1}{2|t|},\qquad G_{\mathrm{meta}}=0,\qquad |G_{\mathrm{para}}|=\frac{1}{2|t|}\qquad(E=0).
\end{equation}

\textbf{Student.} Azulene has a five-membered ring. Signs cannot alternate around an odd ring, so does everything collapse?

\textbf{Lecturer.} The proof of \eqref{eq:rule} no longer applies, but the inverse can still be found. Number the perimeter atoms $0,\dots,9$ for the chemical positions 1, 2, 3, 3a, 4, 5, 6, 7, 8, 8a. The perimeter is a ring with $N=10$, and the remaining bond joins atoms 3 and 9. I take the same $t$ for all bonds:
\begin{equation}
A=A_0+W,\qquad W_{39}=W_{93}=1,\quad\text{other }W_{jl}=0.
\end{equation}
Equation \eqref{eq:R} gives $R_{33}=R_{39}=R_{99}=0$, hence $WRW=0$. Now multiply out:
\begin{equation}
(A_0+W)(R-RWR)=1-WR+WR-WRWR=1.
\end{equation}
Therefore
\begin{equation}
|t|\,G_{jl}(0)=R_{jl}-R_{j3}R_{9l}-R_{j9}R_{3l}.
\label{eq:az}
\end{equation}

\textbf{Student.} So a single cross bond destroys the zeros?

\textbf{Lecturer.} Not all of them. If $j$ and $l$ are both odd, every $R$ in \eqref{eq:az} has an even distance and vanishes. Positions 5 and 7, atoms 5 and 7 in both numberings, thus have $G_{57}(0)=0$. For positions 1 and 3, which are atoms 0 and 2,
\begin{equation}
|t|\,G_{02}(0)=0-\left(-\tfrac12\right)\left(-\tfrac12\right)-\tfrac12\cdot\tfrac12=-\tfrac12.
\end{equation}
Both pairs are two bonds apart on the perimeter, as meta atoms are on benzene. One has a zero, the other has the benzene ortho magnitude.

\textbf{Student.} A zero of the isolated molecule might be filled in by the contacts.

\textbf{Lecturer.} Let two leads couple to the single atoms $r$ and $s$, each with the energy-independent self-energy $-i\Gamma/2$. The Dyson equation $\mathcal G=G+G\Sigma\mathcal G$ closes on these two atoms. Solving the $2\times2$ system gives
\begin{equation}
\mathcal G_{rs}=\frac{G_{rs}}{\left(1+\frac{i\Gamma}{2}G_{rr}\right)\left(1+\frac{i\Gamma}{2}G_{ss}\right)+\frac{\Gamma^2}{4}G_{rs}^2}.
\label{eq:full}
\end{equation}
For coherent transport of non-interacting electrons the transmission is $T=\Gamma^2|\mathcal G_{rs}|^2$. For positions 5 and 7, \eqref{eq:az} also gives $G_{55}=G_{77}=0$, so the denominator is 1 and $T_{5,7}(0)=0$. For positions 1 and 3, \eqref{eq:az} gives $G_{00}=G_{22}=1/(2|t|)$. With $u=\Gamma/(4|t|)$ the denominator is $(1+iu)^2+u^2=1+2iu$, and
\begin{equation}
T_{1,3}(0)=\frac{4u^2}{1+4u^2}=\frac{\Gamma^2}{4t^2+\Gamma^2}.
\label{eq:T}
\end{equation}

\textbf{Student.} Does the frontier rule at least tell these two azulene junctions apart? Give me numbers.

\textbf{Lecturer.} I use assumed model parameters $|t|=2.5$ eV and $\Gamma=0.5$ eV. Diagonalising the $10\times10$ matrix gives five levels below zero and five above, so ten electrons form a closed shell. The frontier levels are $\varepsilon_H=-1.19$ eV and $\varepsilon_L=1.00$ eV. Here $E=0$ lies inside the gap but not at its centre. The eigenvectors and \eqref{eq:F} give:

\begin{center}
\begin{tabular}{lcccc}
Positions & $P_H$ & $P_L$ & $|t|F(0)$ & $|t|G(0)$\\
\hline
1, 3 & $-0.295$ & $0.00400$ & $-0.627$ & $-1/2$\\
5, 7 & $-0.113$ & $0.0105$ & $-0.262$ & $0$
\end{tabular}
\end{center}

In both rows the products have opposite signs, so the frontier rule predicts addition twice. For positions 1 and 3 the full sum is indeed nonzero, and \eqref{eq:T} gives $T_{1,3}(0)=0.00990$. For positions 5 and 7 the other eight orbitals contribute $+0.262$ to $|t|G(0)$, which cancels the frontier part, and $T_{5,7}(0)=0$.